# Electron-number error from smearing at fixed potential: a numerical check

```python
"""Electron-number error of smeared occupations at fixed chemical potential.

Result under test, for rigid bands with a smooth density of states g(E):
  Fermi smearing:            N_s - N_0 = (pi^2/6) s^2 g' + (7 pi^4/360) s^4 g'''
  Methfessel-Paxton order 1: N_s - N_0 = -(1/32) s^4 g'''
s = smearing width, mu = fixed chemical potential, N_0 = sharp filling,
g', g''' = derivatives of g at mu.
Example: electrons in the six conduction valleys of silicon, with energies
in eV from the band edge, lengths in nm, and rough typical band parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfc, expit

pi = np.pi


def fermi(x):
    return expit(-x)


def mp1(x):
    return 0.5 * erfc(x) - x * np.exp(-x * x) / (2 * np.sqrt(pi))


def fermi_delta(x):
    return expit(x) * expit(-x)


def mp1_delta(x):
    return np.exp(-x * x) * (1.5 - x * x) / np.sqrt(pi)


def integrate(func, breaks):
    return sum(quad(func, a, b, epsabs=1e-13, epsrel=1e-11, limit=200)[0]
               for a, b in zip(breaks[:-1], breaks[1:]))


def number_error(dos, mu, width, occ):
    """Integral of dos * (smeared - sharp occupation), band edge at E = 0.
    Uses 1 - occ(-x) = occ(x), valid for both smearings."""
    edge = min(mu / width, 40.0)
    breaks = sorted({0.0, 5.0, edge, 40.0})
    return width * integrate(
        lambda x: (dos(mu + width * x) - dos(mu - width * x)) * occ(x), breaks)


# Moments of the broadened delta functions, and occupation derivatives
def moment(delta, k):
    return 2 * integrate(lambda x: x**k * delta(x), [0.0, 5.0, 20.0, 80.0])


fermi_m2, fermi_m4 = moment(fermi_delta, 2), moment(fermi_delta, 4)
mp_m0, mp_m2, mp_m4 = (moment(mp1_delta, k) for k in (0, 2, 4))
assert abs(fermi_m2 - pi**2 / 3) < 1e-8
assert abs(fermi_m4 - 7 * pi**4 / 15) < 1e-7
assert abs(mp_m0 - 1) < 1e-9 and abs(mp_m2) < 1e-9
assert abs(mp_m4 + 0.75) < 1e-9
xs = np.linspace(-4, 4, 41)
h = 1e-4
for occ, delta in ((fermi, fermi_delta), (mp1, mp1_delta)):
    slope = (occ(xs + h) - occ(xs - h)) / (2 * h)
    assert np.max(np.abs(slope + delta(xs))) < 1e-6
    assert np.max(np.abs(occ(xs) + occ(-xs) - 1)) < 1e-12

# Silicon conduction band: rough typical parameters
lattice, m_long, m_trans, valleys = 0.543, 0.92, 0.19, 6
valley_position, nonparab, eps_r = 0.85, 0.5, 11.7
mu, sigma, cells_per_edge = 0.08, 0.01, 4
h2m = const.hbar**2 / (2 * const.m_e) / const.e * 1e18      # eV nm^2
coulomb = const.e / (4 * pi * const.epsilon_0) * 1e9       # eV nm
m_dos = (m_long * m_trans**2) ** (1 / 3)
prefactor = valleys * (m_dos / h2m) ** 1.5 / (3 * pi**2)   # n0 = prefactor*mu^1.5
edge_length = cells_per_edge * lattice
volume = edge_length**3
atoms = 8 * cells_per_edge**3


def dos(energy):
    return 1.5 * prefactor * np.sqrt(max(energy, 0.0))


n0 = prefactor * mu**1.5
g0 = dos(mu)
g1 = 0.75 * prefactor * mu**-0.5
g3 = 9 / 16 * prefactor * mu**-2.5


def fermi_law(s):
    return pi**2 / 6 * s**2 * g1


def mp_law(s):
    return -s**4 * g3 / 32


# Direct integrals against the laws, and observed powers of the width
half = sigma / 2
err_f = number_error(dos, mu, sigma, fermi)
err_f_half = number_error(dos, mu, half, fermi)
err_m = number_error(dos, mu, sigma, mp1)
err_m_half = number_error(dos, mu, half, mp1)
power_f = np.log2(err_f / err_f_half)
power_m = np.log2(err_m / err_m_half)
assert abs(err_f_half / fermi_law(half) - 1) < 0.01
assert abs(err_m_half / mp_law(half) - 1) < 0.01
two_terms = fermi_law(sigma) + 7 * pi**4 / 360 * sigma**4 * g3
assert abs(err_f / two_terms - 1) < 0.01
assert abs(power_f - 2) < 0.05 and abs(power_m - 4) < 0.05
assert abs(fermi_law(sigma) / n0 - pi**2 / 8 * (sigma / mu) ** 2) < 1e-12

# Matched width: parent Gaussian has the variance of the Fermi delta function
gauss_variance = 2 * integrate(
    lambda x: x * x * np.exp(-x * x) / np.sqrt(pi), [0.0, 5.0, 20.0])
sigma_mp = sigma * np.sqrt(fermi_m2 / gauss_variance)
assert abs(sigma_mp / sigma - pi * np.sqrt(2 / 3)) < 1e-7
err_matched = number_error(dos, mu, sigma_mp, mp1)
assert abs(err_f / err_matched) > 50

# Width allowed for a given number tolerance in the cell
tolerance = 0.01
sigma_allowed = np.sqrt(6 * tolerance / (pi**2 * g1 * volume))
err_allowed = number_error(dos, mu, sigma_allowed, fermi) * volume
assert abs(err_allowed / tolerance - 1) < 0.02

# Potential shift that gives the same number error with sharp filling
shift_exact = ((n0 + err_f) / prefactor) ** (2 / 3) - mu
shift_law = fermi_law(sigma) / g0
assert abs(shift_law / shift_exact - 1) < 0.04


# Explicit sum over anisotropic valley states on supercell k meshes
def mesh_number(mesh, width, occ):
    dk = 2 * pi / (edge_length * mesh)
    centre = valley_position * cells_per_edge * mesh
    top = 0.5
    nl = int(np.sqrt(top * m_long / h2m) / dk) + 2
    nt = int(np.sqrt(top * m_trans / h2m) / dk) + 2
    kl = (np.arange(-nl, nl + 1) + round(centre) - centre) * dk
    kt = np.arange(-nt, nt + 1) * dk
    energy = h2m * (kl[:, None, None] ** 2 / m_long
                    + (kt[None, :, None] ** 2 + kt[None, None, :] ** 2) / m_trans)
    if occ is None:
        filling = (energy < mu).astype(float)
    else:
        filling = occ((energy - mu) / width)
    return 2 * valleys * filling.sum() / mesh**3


mesh_rows = []
for mesh in (10, 20, 40):
    mesh_rows.append((mesh,
                      mesh_number(mesh, sigma, None) - n0 * volume,
                      mesh_number(mesh, sigma, fermi) - n0 * volume,
                      mesh_number(mesh, sigma_mp, mp1) - n0 * volume))
assert abs(mesh_rows[-1][2] / (err_f * volume) - 1) < 0.01
assert abs(mesh_rows[-1][3] / (err_matched * volume) - 1) < 0.05

# A step in the density of states at mu leaves a linear error
step_f = number_error(lambda e: float(e > 0), 0.0, sigma, fermi) / sigma
step_m = number_error(lambda e: float(e > 0), 0.0, sigma, mp1) / sigma
assert abs(step_f - np.log(2)) < 1e-7
assert abs(step_m - 1 / (4 * np.sqrt(pi))) < 1e-7
lowest = minimize_scalar(mp1, bounds=(0.5, 3), method="bounded")
assert abs(lowest.x - np.sqrt(1.5)) < 1e-3 and lowest.fun < 0


# Neglected effect: nonparabolic bands, E(1 + a E) = parabolic energy
def dos_np(energy):
    e = max(energy, 0.0)
    return 1.5 * prefactor * np.sqrt(e * (1 + nonparab * e)) * (1 + 2 * nonparab * e)


err_np = number_error(dos_np, mu, sigma, fermi)
slope_np = (dos_np(mu + 1e-5) - dos_np(mu - 1e-5)) / 2e-5
assert abs(err_np / (pi**2 / 6 * sigma**2 * slope_np) - 1) < 0.03


# Neglected effect: band shift caused by the added density itself, modelled as
# a rigid shift of all states by the exchange at the Fermi surface. Exchange
# that depends on k can lower the number error instead of raising it.
def exchange_shift(n):
    k_fermi = (3 * pi**2 * n / valleys) ** (1 / 3)
    return -coulomb / eps_r * k_fermi / pi


def smeared_density(level):
    return prefactor * level**1.5 + number_error(dos, level, sigma, fermi)


def feedback_error(shift):
    return brentq(lambda n: n - smeared_density(mu - shift(n) + shift(n0)),
                  n0, 1.1 * n0, xtol=1e-12) - n0


exchange_slope = exchange_shift(n0) / (3 * n0)
exchange_factor = 1 / (1 + g0 * exchange_slope)
err_exchange = feedback_error(exchange_shift)
assert abs(err_exchange / (err_f * exchange_factor) - 1) < 0.05
err_repulsive = feedback_error(lambda n: 2 / g0 * n)
assert abs(err_repulsive / (err_f / 3) - 1) < 0.05

# Other sizes: room temperature, valley crossing, random donor potential
kt_room = const.k * 300 / const.e
change_room = number_error(dos, mu, kt_room, fermi) / n0
crossing = h2m * ((1 - valley_position) * 2 * pi / lattice) ** 2 / m_long
screening = 1 / np.sqrt(4 * pi * coulomb / eps_r * g0)
donor_variance = n0 * integrate(
    lambda r: 4 * pi * (coulomb / eps_r * np.exp(-r / screening)) ** 2,
    [0.0, 5 * screening, 30 * screening])
donor_rms = np.sqrt(donor_variance)
assert abs(donor_rms / (coulomb / eps_r * np.sqrt(2 * pi * n0 * screening)) - 1) < 1e-6

print(f"Fermi moments m2, m4: {fermi_m2:.5f}, {fermi_m4:.4f}")
print(f"MP moments m0, m2, m4: {mp_m0:.5f}, {abs(mp_m2):.5f}, {mp_m4:.5f}")
print(f"Silicon lattice constant: {lattice} nm; valleys: {valleys}")
print(f"Masses long., transv.: {m_long}, {m_trans} m0; DOS mass {m_dos:.4f} m0")
print(f"Valley position: {valley_position} of Gamma-X")
print(f"Atoms: {atoms}; cell edge {edge_length:.3f} nm; volume {volume:.3f} nm^3")
print(f"mu above band edge: {mu} eV; Fermi width: {sigma} eV")
print(f"Sharp density: {n0:.5f} nm^-3 = {n0 * 1e21:.3e} cm^-3")
print(f"Sharp electron number in cell: {n0 * volume:.5f}")
print(f"Cell DOS g: {g0 * volume:.3f} eV^-1")
print(f"Cell DOS slope g': {g1 * volume:.2f} eV^-2")
print(f"Cell third derivative g''': {g3 * volume:.4e} eV^-4")
print("Number errors in cell (electrons), equal widths:")
print("width eV | Fermi direct | slope law | MP direct | MP law")
for s in (0.005, 0.01, 0.02):
    print(f"{s:.3f} | {number_error(dos, mu, s, fermi) * volume:.6f}"
          f" | {fermi_law(s) * volume:.6f}"
          f" | {number_error(dos, mu, s, mp1) * volume:.3e}"
          f" | {mp_law(s) * volume:.3e}")
print(f"Fermi error relative to sharp number: {100 * err_f / n0:.3f} %")
print(f"Observed powers of width: Fermi {power_f:.3f}, MP {power_m:.3f}")
print(f"Equivalent potential error, law: {1000 * shift_law:.3f} meV")
print(f"Equivalent potential error, direct: {1000 * shift_exact:.3f} meV")
print(f"Fermi width for {tolerance} electron error: {sigma_allowed:.5f} eV")
print(f"Direct error at that width: {err_allowed:.5f} electrons")
print(f"Matched MP width: {sigma_mp:.5f} eV (ratio {sigma_mp / sigma:.4f})")
print(f"MP error at matched width: {err_matched * volume:.3e} electrons")
print(f"Fermi/MP error size at matched width: {abs(err_f / err_matched):.1f}")
print("k-mesh sums minus sharp continuum number (electrons):")
print("mesh per axis | sharp | Fermi | MP matched")
for mesh, sharp, f_err, m_err in mesh_rows:
    print(f"{mesh} | {sharp:.6f} | {f_err:.6f} | {m_err:.6f}")
print(f"DOS step at mu, error/(step*width): Fermi {step_f:.4f}, MP {step_m:.4f}")
print(f"Lowest MP occupation: {lowest.fun:.4f} at x = {lowest.x:.4f}")
print(f"Nonparabolicity: {nonparab} eV^-1")
print(f"Fermi error with nonparabolic band: {err_np * volume:.6f} electrons")
print(f"Host dielectric constant: {eps_r}")
print(f"Screened exchange shift at mu: {exchange_shift(n0):.4f} eV")
print(f"Rigid-shift exchange feedback factor, linear: {exchange_factor:.3f}")
print(f"Fermi error with rigid Fermi-surface exchange shift: {err_exchange * volume:.6f} electrons")
print(f"Repulsive test g dU/dn = 2, error ratio: {err_repulsive / err_f:.4f}")
print(f"kT at 300 K: {kt_room:.5f} eV; parabolic-band number change {100 * change_room:.2f} %")
print(f"Valley crossing at zone boundary: {crossing:.4f} eV above edge")
print(f"Carrier screening length: {screening:.3f} nm")
print(f"Random donor potential, rms, local linear screening: {donor_rms:.4f} eV")
print("all good")
```

It prints:

```
Fermi moments m2, m4: 3.28987, 45.4576
MP moments m0, m2, m4: 1.00000, 0.00000, -0.75000
Silicon lattice constant: 0.543 nm; valleys: 6
Masses long., transv.: 0.92, 0.19 m0; DOS mass 0.3214 m0
Valley position: 0.85 of Gamma-X
Atoms: 512; cell edge 2.172 nm; volume 10.247 nm^3
mu above band edge: 0.08 eV; Fermi width: 0.01 eV
Sharp density: 0.11236 nm^-3 = 1.124e+20 cm^-3
Sharp electron number in cell: 1.15135
Cell DOS g: 21.588 eV^-1
Cell DOS slope g': 134.92 eV^-2
Cell third derivative g''': 1.5811e+04 eV^-4
Number errors in cell (electrons), equal widths:
width eV | Fermi direct | slope law | MP direct | MP law
0.005 | 0.005568 | 0.005549 | -3.106e-07 | -3.088e-07
0.010 | 0.022557 | 0.022194 | -5.058e-06 | -4.941e-06
0.020 | 0.094424 | 0.088776 | -8.761e-05 | -7.906e-05
Fermi error relative to sharp number: 1.959 %
Observed powers of width: Fermi 2.018, MP 4.025
Equivalent potential error, law: 1.028 meV
Equivalent potential error, direct: 1.042 meV
Fermi width for 0.01 electron error: 0.00671 eV
Direct error at that width: 0.01007 electrons
Matched MP width: 0.02565 eV (ratio 2.5651)
MP error at matched width: -2.588e-04 electrons
Fermi/MP error size at matched width: 87.2
k-mesh sums minus sharp continuum number (electrons):
mesh per axis | sharp | Fermi | MP matched
10 | -0.131351 | 0.014136 | -0.020747
20 | 0.023149 | 0.023516 | 0.001164
40 | 0.003461 | 0.022555 | -0.000259
DOS step at mu, error/(step*width): Fermi 0.6931, MP 0.1410
Lowest MP occupation: -0.0355 at x = 1.2247
Nonparabolicity: 0.5 eV^-1
Fermi error with nonparabolic band: 0.029338 electrons
Host dielectric constant: 11.7
Screened exchange shift at mu: -0.0322 eV
Rigid-shift exchange feedback factor, linear: 1.252
Fermi error with rigid Fermi-surface exchange shift: 0.028137 electrons
Repulsive test g dU/dn = 2, error ratio: 0.3354
kT at 300 K: 0.02585 eV; parabolic-band number change 13.90 %
Valley crossing at zone boundary: 0.1248 eV above edge
Carrier screening length: 0.554 nm
Random donor potential, rms, local linear screening: 0.0770 eV
all good
```
